Why phosphorus-doped silicon getters iron: comment on an interstitial-solubility argument

**The argument under comment**

The argument runs as follows. Iron dissolves in silicon mainly as an interstitial, which can lose an electron and become Fe_i⁺. Heavy doping raises the solubility of charged impurities. A phosphorus-diffused layer is heavily doped, so it dissolves more Fe_i⁺ than the wafer beneath it, and this extra solubility draws iron out of the wafer.

The first premise is sound, and so is the observation that such layers can getter iron. The second premise omits the sign of the charge. The question is which iron species gain and which lose when a layer is made n-type, with the wafer free to exchange iron with it.

**Equilibrium between layer and wafer**

Let R denote either the layer (L) or the bulk of the wafer (B), with volume V_R. Species j has concentration c_j, energy ε_j, charge q_j in units of e, and w_j available states per volume. For dilute defects and non-degenerate carriers the free energy is

F = Σ_R V_R Σ_j c_j [ε_j + kT (ln(c_j/w_j) − 1)].

The total iron is fixed, the phosphorus stays in the layer, and each region is neutral. The thin space-charge zone between them is neglected. Let a_j and b_j be the numbers of iron and phosphorus atoms in species j. With multipliers μ for iron, π for phosphorus and Φ_R for neutrality, stationarity gives

ε_j + kT ln(c_j/w_j) = a_j μ + b_j π − q_j Φ_R,

c_j = w_j exp[−(ε_j − a_j μ − b_j π + q_j Φ_R)/kT].

The second derivative of F with respect to c_j is V_R kT/c_j > 0 and the constraints are linear, so this point is the minimum.

Energies are measured from the local valence edge. A conduction electron has q = −1, ε = E_g and w = N_c, hence

n = N_c exp[−(E_g − Φ_R)/kT].

Thus Φ_R is the Fermi level E_F above the local valence edge. For holes, p = N_v exp(−E_F/kT), and multiplication gives np = N_c N_v exp(−E_g/kT) = n_i². With net donor density N, neutrality reads n − n_i²/n = N. This is n² − Nn − n_i² = 0, whose positive root is

n = N/2 + √(N²/4 + n_i²).

Iron is too dilute here to affect this balance.

**The interstitial**

Take the energy of Fe_i⁰ as zero. With one iron atom and no charge,

c(Fe_i⁰) = N_Si exp(μ/kT).

Since μ is common to both regions, the neutral interstitial has the same concentration in each. Its standard energy is assumed unaffected by the dopants.

Let E_d be the donor level, with spin and orbital multiplicities folded into it. Moving the electron from Fe_i⁰ to the conduction band costs E_g − E_d. The free electron accounts for E_g of the final energy, so the ion has ε = −E_d. Therefore

c(Fe_i⁺)/c(Fe_i⁰) = exp[(E_d − E_F)/kT].

Let E_i be the Fermi level at which n = n_i. Then n = n_i exp[(E_F − E_i)/kT], and

c(Fe_i⁺)/c(Fe_i⁰) = r n_i/n, r = exp[(E_d − E_i)/kT].

The neutral concentration cancels between the regions, leaving

c_L(Fe_i⁺)/c_B(Fe_i⁺) = n_B/n_L.

The positive ion is depleted by the factor by which electrons are enriched. Electrostatically, the n-type layer sits at a higher potential than the wafer, and the step kT ln(n_L/n_B) repels positive ions. The phosphorus ions are positive too; an ion of the same sign does not help to compensate them.

For all interstitial iron the ratio is

S_i = (1 + r n_i/n_L)/(1 + r n_i/n_B).

Subtracting one gives

S_i − 1 = r n_i (1/n_L − 1/n_B)/(1 + r n_i/n_B),

which is negative whenever n_L > n_B. The numerator of S_i exceeds one, so

1/(1 + r n_i/n_B) < S_i < 1.

Within the stated assumptions this holds for any donor level. If the level lies far below the Fermi level in both regions, nearly all interstitials are neutral and S_i approaches one: doping then does nothing. If the ion dominates in both, S_i approaches n_B/n_L.

The proposed mechanism works with the opposite doping. In an acceptor-doped layer n_L = n_i²/p_L, so the numerator becomes 1 + r p_L/n_i and grows with hole density.

The inequality concerns the effect of charge. Strain or a chemical interaction that lowered the energy of Fe_i⁰ in the layer could raise interstitial solubility, but that would be a different mechanism and would need its own evidence.

**The substitutional species**

Iron can also occupy a lattice site. An interstitial iron atom does so by displacing a silicon atom, which becomes a self-interstitial I:

Fe_i⁰ ⇌ Fe_s⁰ + I.

Let G_s be the free-energy cost when self-interstitials have their equilibrium concentration, and let σ be their actual concentration divided by that value. Their chemical potential then adds kT ln σ to the cost, so

c(Fe_s⁰) = c(Fe_i⁰) exp(−G_s/kT)/σ.

The route Fe_i⁰ + V ⇌ Fe_s⁰ gives the same result if vacancies V and self-interstitials are in mutual equilibrium, because the vacancy concentration is then 1/σ times its equilibrium value.

Unlike the interstitial, substitutional iron is taken here to have an acceptor level E_a. Accepting an electron from the Fermi level costs E_a − E_F, so

c(Fe_s⁻) = c(Fe_s⁰) exp[(E_F − E_a)/kT] = c(Fe_s⁰) A n/n_i, A = exp[(E_i − E_a)/kT].

This species gains in proportion to n. The same potential step that repels Fe_i⁺ attracts Fe_s⁻.

The negative ion can bind a neighbouring P⁺. A substitutional site in the diamond lattice has four nearest neighbours, so the neutral pair has w = 4N_Si. With binding energy E_b, its energy is that of Fe_s⁻ plus that of P⁺ minus E_b. In the product c(Fe_s⁻)c(P⁺) the two factors containing Φ_R cancel, because the charges are opposite. Comparison with the pair concentration gives

c(Fe_sP) = 4 c(Fe_s⁻) c(P⁺) exp(E_b/kT)/N_Si.

At most one bound phosphorus atom is allowed, since the first neutralizes the iron ion. The iron is dilute, so c(P⁺) is close to the active phosphorus density N_P.

Relative to Fe_i⁰, the pairs therefore grow as nN_P. For N_P ≫ n_i the electron density approaches N_P and the law becomes N_P². One power comes from the charge of the metal, the other from the supply of partners. For N_P ≪ n_i the electron density stays near n_i, and the pairs grow linearly with N_P.

**A worked case**

Consider a 180 µm silicon wafer at 1100 K with an average iron content of 10¹² cm⁻³ and 10¹⁶ cm⁻³ boron. One face carries a 0.5 µm layer with a uniform active phosphorus density of 2×10²⁰ cm⁻³. Rough band data for hot silicon are E_g = 0.84 eV and N_c = N_v = 2×10²⁰ cm⁻³. Equal state densities put E_i at 0.42 eV.

The model levels are E_d = 0.25 eV and E_a = 0.45 eV. The energies G_s = 0.30 eV and E_b = 0.80 eV are chosen round values, not measured properties of iron. Initially σ = 1 and N_Si = 5×10²² cm⁻³.

With kT = 0.0948 eV, n_i = 2.38×10¹⁸ cm⁻³. This far exceeds the boron density, so the bulk is nearly intrinsic, with n_B = 2.376×10¹⁸ cm⁻³. In the layer n_L = 2.00×10²⁰ cm⁻³, and the built-in step is 0.42 eV.

For the interstitial, r = exp(−0.17/0.0948) ≈ 0.166. The ratio Fe_i⁺/Fe_i⁰ is 0.1667 in the bulk and 0.0020 in the layer. Hence

S_i = 1.0020/1.1667 = 0.859.

The phosphorus layer holds 14% less interstitial iron per volume than the bulk. Moving the donor level to 0.10, 0.38 or 0.60 eV, with all else fixed, gives S_i = 0.967, 0.608 or 0.140. The size depends strongly on the level; the sign does not. A layer with 2×10²⁰ cm⁻³ active boron, a density chosen to mirror the phosphorus case rather than as a practical value, instead gives S_i = 12.8 with Boltzmann statistics, before any iron–boron pairing in that layer is counted.

For substitutional iron, Fe_s⁰/Fe_i⁰ = exp(−0.30/0.0948) = 0.0422 in both regions. The factor A is exp(−0.03/0.0948) ≈ 0.729, and n_L/n_i ≈ 84.0. In the layer, therefore,

Fe_s⁻/Fe_i⁰ = 0.0422 × 0.729 × 84.0 ≈ 2.58.

The corresponding bulk value is 0.031. Pairing multiplies the layer value by

4 × (2×10²⁰)/(5×10²²) × exp(0.80/0.0948) ≈ 0.016 × 4.63×10³ ≈ 74,

so Fe_sP/Fe_i⁰ ≈ 191. Adding all species gives the total segregation ratio

S = (1 + 0.002 + 0.042 + 2.585 + 191.3)/(1 + 0.167 + 0.042 + 0.031) ≈ 157.

The pairs make up about 98% of the iron in the layer. A direct numerical minimization of F for this same wafer, with the constraints imposed but no segregation formula supplied, also gives S = 157. Repeating it with half the phosphorus density gives doping exponents of 1.00 for Fe_s⁻ and 2.00 for the pairs, both relative to Fe_i⁰.

**A large ratio is not yet a clean wafer**

Let W be the wafer thickness, d the layer depth and c_B the total iron concentration in the bulk. Per unit area the bulk holds c_B(W − d) and the layer holds S c_B d. The fraction left in the bulk is

f = (W − d)/[(W − d) + Sd] = 179.5/(179.5 + 157 × 0.5) ≈ 0.70.

A layer that concentrates iron 157-fold thus removes 30% of it at this temperature, because the layer is so thin. Halving the bulk content would require S = (W − d)/d = 359.

The result is sensitive to the assumed energies. Lowering G_s by 0.2 eV, with the other parameters fixed, gives S = 905 and f = 179.5/(179.5 + 452.5) ≈ 0.28. Raising it by 0.2 eV gives S = 20.9 and f ≈ 0.95. Negative substitutional iron and its pairs are favoured by n-type doping in either case, but whether they getter usefully is a quantitative question that the charge argument cannot settle.

Phosphorus diffusion can inject self-interstitials, and it is tempting to count this as a further aid. In the equilibrium considered here it has the opposite effect on substitutional iron. With σ = 10 in both regions, every substitutional population falls tenfold relative to Fe_i⁰, and

S = [1.002 + (0.042 + 2.585 + 191.3)/10]/[1.167 + (0.042 + 0.031)/10] ≈ 17.4.

It is σ in the layer that matters: with σ = 10 in the bulk alone, S rises slightly, to 166. This does not exclude a benefit of injection through some other route; it shows only that injection does not raise the substitutional share.

**Precipitation is a separate sink**

Iron can also leave solution as silicide. A silicide in equilibrium with the crystal fixes μ, and with it the dissolved iron in the bulk at the solubility limit. The doping of the layer does not enter.

A rough estimate of the solubility at 1100 K is 4×10¹² cm⁻³. The wafer, with 10¹² cm⁻³ or less in its bulk, is undersaturated. Since μ is uniform, silicide is undersaturated in the layer as well, despite the larger total iron concentration there. Dissolved pairs do not by themselves supply a driving force for precipitation.

At 900 K the same rough law, extrapolated, gives 4.6×10⁹ cm⁻³; this value may be low by up to an order of magnitude, and the percentage below scales with it. If silicide forms in the layer and equilibrium is reached, the bulk can fall to about

4.6×10⁹/10¹² ≈ 0.5%

of the original average, far below the 70% left by segregation at 1100 K. The two figures belong to different temperatures, so they do not rank the mechanisms at one temperature. With the same defect energies and active phosphorus density, segregation in this model is also much stronger at 900 K than at 1100 K: it leaves about 21% in the bulk with the band data unchanged, and about 6% with E_g = 0.92 eV and N_c = N_v = 1.5×10²⁰ cm⁻³. Much of the contrast therefore comes from cooling alone. They do show that good gettering after cooling is no proof of high solubility in the layer.

The place of precipitation depends on nucleation. Dislocations and silicon phosphide particles in a heavily diffused layer may provide sites; particles formed in the bulk would remove dissolved iron without removing iron from the wafer.

Time also matters. For a perfect sink at x = 0 and a closed face at x = W, the slowest solution of ∂c/∂t = D ∂²c/∂x² is sin(πx/2W) exp(−t/τ). Substitution gives 1/τ = Dπ²/(4W²), or

τ = 4W²/(π²D).

Rough diffusivities of 6.2×10⁻⁷ cm²/s at 1100 K and 1.2×10⁻⁷ cm²/s at 900 K give τ ≈ 210 s and 1100 s. Several such times are needed to bring the bulk close to the limit set by silicide in the layer, and slow nucleation or growth adds to them. At 1100 K, where the layer has a finite capacity and is no perfect sink, the time only sets the scale.

**How far the model can be trusted**

At n_L = N_c, Boltzmann statistics understate the electron activity. Fermi–Dirac statistics alone raise S from 157 to 223.

Screening acts the other way. Outside a distance a from an ion, linear screening with length λ gives a potential proportional to exp(−r/λ)/r. Matching the field of charge e at r = a, in a medium of permittivity ε, gives the potential there as

φ(a) = eλ/[4πεa(λ + a)].

Subtracting the bare value e/(4πεa) leaves −e/[4πε(λ + a)] from the screening cloud. Building up the charge gradually introduces a factor 1/2, so each free charge is stabilized by

Δ = e²/[8πε(λ + a)].

With λ = 0.64 nm, a = 0.235 nm and relative permittivity 11.7, Δ ≈ 0.07 eV. Forming a neutral pair from Fe_s⁰ consumes a free electron and a free P⁺, so pairing loses about 2Δ. The same shift for the electron is used as a rough estimate of the conduction-edge lowering. Degeneracy and screening together give S ≈ 54, or f = 179.5/(179.5 + 27) ≈ 0.87. The screening length is shorter than the mean donor spacing of about 1.7 nm, so this is an estimate of size, not a reliable correction. The shift has been applied to the layer only and λ counts electrons only. Screening the bulk as well gives S ≈ 51 and an interstitial ratio of 0.82, measuring the shift relative to the bulk gives S ≈ 74, and letting P⁺ contribute to λ gives S ≈ 34.

The interstitial ratio with both effects is 0.86, still below one. To lift it above one through ionization, the layer would have to favour Fe_i⁺ by more than the step, which is 0.45 eV once degeneracy is included; the estimated shift 2Δ is 0.14 eV.

Real diffused layers are graded. If the phosphorus density falls linearly to zero over twice the box depth, with the same peak and dose, the layer stores 0.68 times as much iron at the same bulk concentration. A purely quadratic law would give ∫₀^{2d}(1 − z/2d)² dz/d = 2/3; the less doping-sensitive species account for the small excess.

Two other omissions are minor here. A second phosphorus neighbour has a relative weight of order 0.01 if it is unbound. The chosen E_b exceeds the Coulomb energy at contact, 0.52 eV, by 0.28 eV; if that part also bound a second atom, the weight would be about 0.1. With a rough binding energy of 0.6 eV, iron–boron pairs in the bulk amount to 4.5×10⁻⁴ of Fe_i⁺.

The wafer thickness, layer depth and phosphorus density are in the range of silicon solar-cell processing, and the iron content represents a contaminated wafer. Such layers often depart from the assumption of full activation: part of the phosphorus near the surface may be inactive. If the active density were half the assumed value, the pair term of the uncorrected model would fall by about four and S from 157 to roughly 40; with degeneracy and screening included, S would fall from about 54 to about 16. The substitutional energies remain the larger uncertainty. The range from 21 to 905 covers only G_s ± 0.2 eV and is no bound: G_s = 0.7 eV gives S ≈ 3, and E_b = 0.6 or 1.0 eV gives about 22 or 1300. These values of S are results of the model, not measurements of iron in silicon.

**Recommendation**

The claim that phosphorus raises the solubility of positive interstitial iron should be withdrawn. The segregation part of the argument can be rebuilt on Fe_s⁻ and Fe_sP, provided that their energies are justified and the self-interstitial supersaturation is stated. Precipitation must be assessed separately.

An experiment meant to distinguish them should hold the wafer at a temperature where its iron is undersaturated, long enough for exchange, and vary the active phosphorus density. With Boltzmann statistics, pair-dominated segregation then follows N_P² when N_P ≫ n_i, provided that σ and the layer depth are held fixed. Near 2×10²⁰ cm⁻³ the corrections estimated above shift this power: halving the density gives a pair exponent of about 2.25 with degeneracy alone and about 1.8 with screening added. The total ratio S, which is what is measured, has somewhat lower exponents: 1.96 with Boltzmann statistics, about 2.2 with degeneracy and about 1.75 with screening added. A measured power somewhat different from two would therefore not rule out pairs. The numerical output lists the main parameters and results.

Table of computed values

```
Temperature: 1100 K
kT: 0.09479 eV
Band gap (rough): 0.84 eV
Band state density, each band (rough): 2e+20 cm^-3
Fe_i donor level, Fe_s acceptor level: 0.25 eV (donor)
Fe_s acceptor level: 0.45 eV
Substitution energy G_s: 0.3 eV
Fe_s-P binding energy: 0.8 eV
Active P in layer; B in bulk: 2e+20 cm^-3 (P)
B in bulk: 1e+16 cm^-3
Average iron: 1e+12 cm^-3
Wafer thickness: 180 um
Layer depth: 0.5 um
Intrinsic density n_i: 2.381e+18 cm^-3
Electrons in bulk: 2.376e+18 cm^-3
Electrons in layer: 2e+20 cm^-3
Built-in step: 0.4202 eV
Fe_i0 per Fe_i0, bulk / layer: 1 / 1
Fe_i+ per Fe_i0, bulk / layer: 0.1667 / 0.001981
Fe_s0 per Fe_i0, bulk / layer: 0.04222 / 0.04222
Fe_s- per Fe_i0, bulk / layer: 0.0307 / 2.585
Fe_sP per Fe_i0, bulk / layer: 0 / 191.3
Interstitial ratio layer/bulk, P layer: 0.8588
Interstitial ratio layer/bulk, B layer: 12.84
Interstitial ratio, P layer, donor level 0.10 eV: 0.9673
Interstitial ratio, P layer, donor level 0.25 eV: 0.8588
Interstitial ratio, P layer, donor level 0.38 eV: 0.6082
Interstitial ratio, P layer, donor level 0.60 eV: 0.1403
Total segregation S, formula: 157.281
Total segregation S, minimization: 157.281
Iron left in bulk by segregation: 69.54 %
Doping exponent Fe_s-: 0.9994
Doping exponent Fe_sP: 1.999
S with G_s changed by -0.2 eV: 905.4
S with G_s changed by +0.2 eV: 20.86
S at tenfold self-interstitial supersaturation: 17.38
Pair count, lattice / mass action: 1.0044
Iron solubility at 1100 K (rough): 4.1e+12 cm^-3
Iron solubility at 900 K (rough): 4.6e+09 cm^-3
Silicide limit at 900 K, iron left: 0.46 %
Drain time at 1100 K (rough): 2.1e+02 s
Drain time at 900 K (rough): 1.1e+03 s
S with carrier degeneracy: 222.6
Screening length: 0.64 nm
Screening shift per charge: 0.07 eV
S with degeneracy and screening: 54
Interstitial ratio with both: 0.862
Graded/box stored iron, equal P dose: 0.679
Weight of second, unbound P neighbour: 0.012
Fe-B pairs per Fe_i+ in bulk (0.6 eV, rough): 0.00045
```
